# Eigenvalue Bounds for Truncated Coherent Decompositions of Partially Coherent Images

## Definitions and conventions

A projection system images a thin mask whose transmission $t(\mathbf r)$ is periodic with period $L$ in $x$ and $y$. Mask lengths are quoted at image scale. With integer pairs $n=(n_x,n_y)$,

$$
t(\mathbf r)=\sum_n a_n e_n(\mathbf r),\qquad e_n(\mathbf r)=e^{2\pi i\,n\cdot\mathbf r/L}.
$$

Frequencies are measured in units of $\mathrm{NA}/\Lambda$, where $\Lambda$ is the wavelength and NA the numerical aperture. Order $n$ therefore sits at $\mathbf f_n=n\,\delta$ with $\delta=\Lambda/(L\,\mathrm{NA})$, and the pupil is the unit disc. The pupil function $P$ vanishes outside the disc. Inside, it has unit modulus and carries the phase of a defocus $z$:

$$
P(\mathbf f)=\exp\!\left[\frac{2\pi i z}{\Lambda}\left(\sqrt{1-\mathrm{NA}^2|\mathbf f|^2}-1\right)\right].
$$

The source is a set of mutually incoherent points $\mathbf s$ with weights $w_s\ge 0$ and $\sum_s w_s=1$, all at $|\mathbf s|<1$. The model is scalar, and the orders $a_n$ do not depend on the angle of illumination.

A source point at $\mathbf s$ illuminates the mask with a tilted plane wave, which moves order $n$ to $\mathbf f_n+\mathbf s$ in the pupil. The tilt also multiplies the whole image field by a common phase, which disappears from the intensity. Incoherent points add in intensity, so

$$
I(\mathbf r)=\sum_s w_s\Big|\sum_n P(\mathbf f_n+\mathbf s)\,a_n e_n(\mathbf r)\Big|^2. \tag{1}
$$

For a clear mask the zero order alone is present, with $a_0=1$, and $I=\sum_s w_s|P(\mathbf s)|^2=1$. All intensities and image errors below are relative to this clear field.

Only finitely many orders, $M$ of them, can reach the pupil from some source point. Their energy is

$$
B=\sum_{n\in\text{band}}|a_n|^2\le\frac1{L^2}\int|t|^2\,d^2r ,
$$

by Parseval's theorem. A passive mask, $|t|\le1$, has $B\le1$.

## The naive scheme: drop source points

Equation (1) costs one coherent image per source point. The obvious economy is to keep $N$ points and give each the weight $1/N$. To see what this does, expand the square in (1):

$$
I=\sum_{n,m}T_{nm}\,a_ne_n\,a_m^*e_m^*,\qquad
T_{nm}=\sum_s w_sP(\mathbf f_n+\mathbf s)P^*(\mathbf f_m+\mathbf s). \tag{2}
$$

The matrix $T$ is the transmission cross coefficient. Define the vector $v_n(\mathbf r)=[a_ne_n(\mathbf r)]^*$. Then $a_ne_n=v_n^*$ and $a_m^*e_m^*=v_m$, so

$$
I(\mathbf r)=v^\dagger Tv,\qquad \|v(\mathbf r)\|^2=B\ \text{ at every }\mathbf r, \tag{3}
$$

because $|e_n|=1$. Moving the observation point changes the phases of $v$ but not its length.

The reduced source has its own matrix $K$, and its image error is $v^\dagger(T-K)v$. This error has no definite sign in general. Both sources reproduce the clear field, so $T_{00}-K_{00}=0$. A semidefinite matrix with a zero diagonal element must have zeros throughout that row; otherwise a $2\times2$ block containing it would have a negative determinant. Unless $K$ reproduces the whole zero-order row of $T$, the matrix $T-K$ therefore has eigenvalues of both signs. Some in-band spectra are imaged too brightly and others too darkly.

The size of the error can also be poor, and it depends on which points are kept. In the example treated below, one random choice of 20 source points gives $\|T-K\|=6.25$, where $\|\cdot\|$ is the largest absolute eigenvalue. This is the worst image error per unit in-band energy.

A source of two equally weighted points shows what has been wasted. Let $p_1,p_2$ be the vectors with components $P(\mathbf f_n+\mathbf s_{1,2})$, each passing $m$ orders, and let $g=p_1^\dagger p_2$. Then $T=AA^\dagger$, where $A$ has the columns $p_1/\sqrt2$ and $p_2/\sqrt2$. The nonzero eigenvalues of $AA^\dagger$ are those of

$$
A^\dagger A=\frac12\begin{pmatrix}m&g\\ g^*&m\end{pmatrix},
\qquad \lambda_\pm=\frac{m\pm|g|}{2}.
$$

If the two points pass nearly the same orders with nearly the same phases, $|g|\to m$ and one combined system carries almost everything. If $g=0$, the eigenvalues are equal and neither system can be dropped cheaply. What matters is the overlap of the shifted pupils. Source points should be combined before anything is discarded.

## Combine first, then truncate

For any vector $u$, $u^\dagger Tu=\sum_sw_s|p_s^\dagger u|^2\ge0$. Hence $T$ is Hermitian and positive semidefinite, and the spectral theorem gives

$$
T_{nm}=\sum_{k=1}^{M}\lambda_k\phi_{kn}\phi_{km}^*,\qquad
\lambda_1\ge\lambda_2\ge\dots\ge0,
$$

with orthonormal vectors $\phi_k$. Substitution into (2) yields

$$
I(\mathbf r)=\sum_{k=1}^M\lambda_k|c_k(\mathbf r)|^2,\qquad
c_k(\mathbf r)=\sum_n\phi_{kn}a_ne_n(\mathbf r). \tag{4}
$$

Each term is the image of a coherent system with pupil-like filter $\phi_k$. Let $I_N$ contain the first $N$ terms. The error is the remainder,

$$
E_N=I-I_N=\sum_{k>N}\lambda_k|c_k|^2\ge0. \tag{5}
$$

Truncation can only darken the image. Rescaling $I_N$ afterwards to restore the clear field would forfeit this guarantee: it multiplies the image by a factor of at least one, which for some masks can lift it above $I$.

For the upper limit, note that $c_k=v^\dagger\phi_k$. The $\phi_k$ form a complete orthonormal set, so $\sum_{k=1}^M|c_k|^2=\|v\|^2=B$. Every discarded eigenvalue is at most $\lambda_{N+1}$, hence

$$
0\le E_N(\mathbf r)\le\lambda_{N+1}\sum_{k>N}|c_k(\mathbf r)|^2
=\lambda_{N+1}\Big[B-\sum_{k\le N}|c_k(\mathbf r)|^2\Big]\le\lambda_{N+1}B. \tag{6}
$$

The last form is known before any image is computed. The bracketed form is tighter and uses only the fields already calculated for $I_N$, so it provides a local error limit afterwards. If several eigenvalues coincide at the cut, $I_N$ depends on which eigenvectors were chosen, but (6) holds for each choice.

Two limits check the result. For a single source point, $T$ has rank one, $\lambda_2=0$, and one kernel reproduces the coherent image. For $N=M$ nothing is discarded and the error vanishes.

## Why the constant cannot be improved

Choose $a_n=\phi_{N+1,n}^*$, which has $B=1$. At $\mathbf r=0$, orthonormality gives $c_k=\sum_n\phi_{kn}\phi^*_{N+1,n}=\delta_{k,N+1}$, and (5) gives $E_N=\lambda_{N+1}$. Multiplying this spectrum by a small enough constant makes the mask passive. Error and energy then fall by the same factor, so $E_N=\lambda_{N+1}B$ is still attained. What passivity may exclude is reaching this equality at $B=1$. The extremal mask has in general a complex transmission. A real-valued mask must have $a_{-n}=a_n^*$ and need not attain the bound.

A different set of $N$ kernels cannot have a smaller worst case. Any model $\sum_{j\le N}\mu_j|\sum_n\psi_{jn}a_ne_n|^2$ with real $\mu_j$ corresponds to a Hermitian matrix $K$ of rank at most $N$. The null space of $K$ has dimension at least $M-N$, and the span of $\phi_1,\dots,\phi_{N+1}$ has dimension $N+1$. The dimensions add to more than $M$, so the two spaces share a unit vector $u=\sum_{k\le N+1}b_k\phi_k$. For it,

$$
u^\dagger(T-K)u=u^\dagger Tu=\sum_{k\le N+1}\lambda_k|b_k|^2\ge\lambda_{N+1}.
$$

The spectrum $a_n=u_n^*$ realizes this error at $\mathbf r=0$. The truncated eigendecomposition is thus optimal for the worst case over all in-band spectra of given energy. For one particular mask, another model may do better.

## What the sum of discarded eigenvalues measures

A second tempting rule is to stop when the discarded sum $R_N=\sum_{k>N}\lambda_k$ is a small fraction of $\mathrm{Tr}\,T$. That fraction is not the relative error of a given image: in the example below it is 3.5% at $N=29$, while the error reaches 44% of the local intensity at some points. Since $\lambda_{N+1}\le R_N$, the sum does give the pointwise limit $E_N\le R_NB$, but this is never tighter than (6) and is usually far looser. Its natural role is in averages.

Average $|c_k|^2$ over one period. Products of different exponentials integrate to zero, leaving

$$
\langle E_N\rangle=\sum_{k>N}\lambda_k\sum_n|\phi_{kn}|^2|a_n|^2
\le R_N\max_n|a_n|^2, \tag{7}
$$

since $\sum_n|\phi_{kn}|^2=1$. The mean also obeys (6), and the smaller of the two limits applies.

Now consider an ensemble of masks whose $M$ in-band orders are uncorrelated, with zero mean and variance $1/M$ each. Then the ensemble average of $v_nv_m^*$ is $\delta_{nm}/M$ at any point, and the expected error is

$$
\overline{E_N}=\sum_{k>N}\lambda_k\,\phi_k^\dagger\frac{\mathbb 1}{M}\phi_k=\frac{R_N}{M}. \tag{8}
$$

The first discarded eigenvalue governs the worst point of the worst spectrum. The tail sum governs this average case. For $N=0$, (8) gives the mean intensity $\mathrm{Tr}\,T/M$, so $R_N/\mathrm{Tr}\,T$ is the ratio of mean error to mean intensity in this ensemble.

## The resulting scheme

1. Build $T$ for the chosen period, source and pupil, and find its leading eigenpairs.
2. Compute $B$ from the mask orders, or use $B=1$ to cover every passive mask.
3. Take the smallest $N$ with $\lambda_{N+1}B$ below the permitted error.
4. Sum the $N$ coherent images without rescaling, and report $\varepsilon=\lambda_{N+1}B$ as a one-sided error limit.

If only $N$ eigenpairs are available, $\lambda_{N+1}\le\min(\lambda_N,R_N)$ still gives a limit, with $R_N=\mathrm{Tr}\,T-\sum_{k\le N}\lambda_k$. The trace needs no diagonalization. The limit from $R_N$ survives even if an iterative solver has missed a leading eigenvector, because the missed eigenvalue is then part of the remainder. The limit from $\lambda_N$ does not.

The one-sided error carries over to a threshold model of printing, in which a point prints as bright when $I\ge\theta$. From $I_N\le I\le I_N+\varepsilon$,

$$
\{I_N\ge\theta\}\subset\{I\ge\theta\}\subset\{I_N\ge\theta-\varepsilon\}. \tag{9}
$$

The bright region of the full image lies between two contours of the truncated one.

## A worked case

Take the round parameters $\Lambda=200$ nm, $\mathrm{NA}=0.80$, defocus 50 nm, $L=1000$ nm, and a uniform annular source between radii 0.5 and 0.8. The order spacing is $\delta=200/(1000\times0.80)=0.25$. Orders up to radius $1+0.8=1.8$ can enter the pupil, which gives $M=161$. The source is sampled by 3048 points. The mask has three clear rectangles on an opaque background, covering 0.2125 of the area; the in-band energy is $B=0.187$. The numerical output after this text gives the coordinates and the full table of errors.

Let the permitted error be 0.01. With 28 kernels the first discarded eigenvalue is $\lambda_{29}=0.0553$, and $0.0553\times0.187=0.0103$ is too large. With 29 kernels,

$$
\varepsilon=\lambda_{30}B=0.0520\times0.187=0.0097 .
$$

So $N=29$ coherent images replace 3048, after one diagonalization of a $161\times161$ matrix. The number 3048 reflects the fine source grid. A coarser grid would need fewer images, at the price of a sampling error without a definite sign. The largest error found on a $48\times48$ grid, against the direct sum (1), is 0.0025, about a quarter of the guarantee. The outer limits in (6), $0\le E_N\le\lambda_{N+1}B$, were tested on this grid for every $N$ from 1 to 160.

The gap between error and guarantee comes mainly from the discarded part of $v$, which lies largely at eigenvalues well below $\lambda_{30}$. At the point of largest error the kept systems hold only about 8% of $B$. Equality in (6) would require $v$ to lie wholly in the eigenspace of $\lambda_{N+1}$. The extremal spectrum does this at one point: for $N=20$ its error from the direct sum is 0.0993, equal to $\lambda_{21}$ to the printed digits.

That value is also the standard for other 20-kernel models. The random source points, at 6.25, are worse by a factor of about 63. That factor belongs to this draw. Twenty points spread evenly on one ring, on two rings or along a spiral give 1.4, 1.9 and 2.1, better than this draw but still 14 to 22 times the optimum. By the argument above no set of 20 can beat $\lambda_{21}$. A 20-kernel approximation built from a randomly chosen subspace with two multiplications by $T$ reaches 0.150 in one draw, about 1.5 times the optimum.

The tail sum tells a different story. At $N=29$ it is 1.75, or $1.75/50.2=3.5\%$ of the trace. Equation (7) then limits the mean error to $1.75\times0.0452=0.079$, while the actual mean is 0.0018. For this mask and this $N$, (6) is the tighter limit even on the mean. For the random ensemble the tail sum is the right quantity: at $N=20$, (8) predicts $2.432/161=0.0151$, and 4000 spectra with equal moduli and random phases give 0.01509 with a standard error of 0.00002.

For the contour, take $\theta=0.30$ and a horizontal cut at $y=300$ nm through the first rectangle, which is 150 nm wide. The truncated image gives a width of 146.1 nm. At the lowered threshold $\theta-\varepsilon$ it gives 149.5 nm. The full image gives 146.6 nm, inside the bracket and near its lower end. Lowering the threshold by 0.0097 widens the line by 3.4 nm, or 1.7 nm per edge if the edges are alike. This corresponds to a slope of roughly 0.006 per nm. The true widening of 0.55 nm then implies an error near 0.0016 at the edges, consistent with the maximum of 0.0025 found on the grid.

## A kernel count belongs to a period

It is tempting to settle $N$ on a small tile and reuse it on a larger one. The orders of period $L$ are also orders of period $2L$, at the same frequencies. The smaller matrix is therefore a principal submatrix of the larger. By the Courant–Fischer principle, $\lambda_k$ is the maximum, over $k$-dimensional subspaces, of the smallest value of $u^\dagger Tu$ for unit $u$. Padding vectors with zeros makes every subspace of the small problem available to the large one without changing $u^\dagger Tu$, so

$$
\lambda_k(2L)\ge\lambda_k(L).
$$

The trace shows how much the spectrum grows overall. Since $|P|=1$ inside the pupil, $\mathrm{Tr}\,T$ is the source-averaged number of orders in a shifted unit disc. Dividing the disc's area by the area per order gives

$$
\mathrm{Tr}\,T\approx\frac{\pi}{\delta^2}=\pi\left(\frac{L\,\mathrm{NA}}{\Lambda}\right)^2 .
$$

This estimate is 50.27 for the 1000 nm tile and 201.06 for 2000 nm; the computed traces are 50.22 and 200.98.

On the doubled tile $\lambda_{30}$ rises from 0.052 to 0.201. Repeating the same mask leaves $B$ unchanged, so the guarantee from 29 kernels weakens to $0.201\times0.187=0.038$. Restoring the limit of 0.01 takes 68 kernels. Most of this rise is a change of scale. Each unit eigenvector is spread over about four times as many orders, so its eigenvalue grows about fourfold to reproduce the same entries of $T$; the leading eigenvalue grows by 4.00 and $\lambda_{30}$ by 3.87. The guarantee covers every spectrum of energy $B$ on the larger tile, not only repeated ones. The actual error of the repeated mask with 29 kernels rises only from 0.0025 to 0.0038. The count of 68 belongs to the guarantee, which grows more conservative for this mask as the tile grows.

## Errors the bound does not contain

Inequality (6) compares the truncated image with the full image of the same matrix $T$. If $T$ itself approximates a matrix $T_0$, (3) adds an error of at most $\|T_0-T\|B$, and this part may have either sign.

Source sampling is such an error. Refining the source grid from a step of 0.04 to 0.02 changes the example image by up to 0.0039, which exceeds the actual truncation error of 0.0025 at $N=29$. This change does not bound the sampling error that remains at the finer step. It does show that the source grid needs its own convergence check before more kernels are worth adding. Refining further to a step of 0.01 changes the image by up to 0.0008. Taking that finer matrix as $T_0$, $\|T_0-T\|$ is 0.057 and the worst-case term $\|T_0-T\|B$ is about 0.011, slightly larger than $\varepsilon$ itself. The linewidths above are comparisons within one sampled source, not predictions to a tenth of a nanometre.

The model also omits vector polarization, mask thickness and the response of the resist. At $\mathrm{NA}=0.80$ rays reach the image at up to 53° from the axis, so polarization is not in general a small correction. If the diffracted orders change with illumination angle, $a_n$ acquires a dependence on $\mathbf s$, the separation of mask and optics in (2) is lost, and a single matrix $T$ no longer serves every mask.

## Table of computed values

```
wavelength 200 nm, NA 0.80
annulus 0.5 to 0.8 (pupil units)
defocus 50 nm, period 1000 nm
clear rectangle x0 x1 y0 y1 (nm): 200 350 150 850
clear rectangle x0 x1 y0 y1 (nm): 550 700 150 450
clear rectangle x0 x1 y0 y1 (nm): 550 800 600 850
order spacing 0.250 (pupil units)
source step 0.02, points 3048
orders in band M = 161
clear area fraction 0.2125
in-band energy B = 0.18705
largest |a_n|^2 = 0.04516
first five eigenvalues: 23.8202 7.8816 7.8816 1.9696 1.9465
full image minimum 0.0052, maximum 0.7022
errors and bounds, relative to clear field:
N, lambda_(N+1), tail sum, bound, max error, mean error
  5 7.656e-01 6.718e+00 1.432e-01 1.376e-02 7.199e-03
 10 2.349e-01 4.123e+00 4.394e-02 6.852e-03 4.751e-03
 20 9.930e-02 2.432e+00 1.857e-02 4.789e-03 2.799e-03
 29 5.199e-02 1.749e+00 9.724e-03 2.494e-03 1.805e-03
 40 3.162e-02 1.292e+00 5.915e-03 1.835e-03 1.308e-03
 60 1.726e-02 8.299e-01 3.228e-03 9.473e-04 7.097e-04
 80 1.216e-02 5.412e-01 2.274e-03 5.924e-04 4.393e-04
requested guarantee 0.010: N = 29
guaranteed error epsilon = 0.009724
last kept eigenvalue 0.055308
extremal mask, N=20: error 0.099300
lambda_(N+1) for N=20: 0.099300
norm error, 20 random source points: 6.2498
norm error, 20-kernel sketch: 0.1497
random masks: number 4000, N=20
  mean error 0.01509
  standard error 0.00002
  tail prediction 0.01511
trace: 50.218, area estimate 50.265
doubled period: 2000 nm, orders 657
  trace 200.983, estimate 201.062
  lambda_(N+1) at N=29: 0.20143
  N for the same guarantee: 68
cut y 300 nm, threshold 0.30
width, full image: 146.6397 nm
width, truncated image: 146.0870 nm
width, truncated at lowered level: 149.4961 nm
max image change, source step 0.04 to 0.02: 3.92e-03
```
